# Finite-Momentum Exciton Hamiltonian and Its Nonanalytic Exchange Term: a program that tests the result

```python
"""Finite-momentum Bethe-Salpeter Hamiltonian on pairs (v k, c k+Q).

Result under test (singlets, Tamm-Dancoff, Hartree atomic units):
  H(Q) = [e_c(k+Q) - e_v(k)] + 2 Kx(Q) - Kd(Q)
  Kx = (1/V) sum_G v(Q+G) conj(rho_i(G)) rho_j(G),
       rho(G) = <u_vk| exp(-iG.r) |u_c,k+Q>
  Kd = (1/V) <u_c,k+Q| phi_kk' |u_c',k'+Q>,
       phi_kk' = screened potential of the valence pair density, free of Q
Umklapp: k+Q = p+G0 with p in the zone, u_c,k+Q = exp(-i G0.r) u_c,p.
Only the G=0 part of Kx ("head") is nonanalytic at Q=0; "body" is G != 0.
Wavevectors in the code are in units of b = 2 pi/a unless multiplied by b.
V is the volume of the crystal (supercell); u has cell average |u|^2 = 1.
"""
from functools import lru_cache
from itertools import product
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import dblquad

EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(5)

# ---------- spin and sign structure, from explicit fermion operators --------
def check_pair_hamiltonian():
    """Two occupied and two empty orbitals, random Hermitian integrals."""
    norb, nmode = 4, 8
    lower, parity = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
    ann = []
    for mode in range(nmode):
        op = np.eye(1)
        for site in range(nmode):
            factor = parity if site < mode else (
                lower if site == mode else np.eye(2))
            op = np.kron(op, factor)
        ann.append(op)
    hop = [[[ann[2*p+s].T @ ann[2*q+s] for q in range(norb)]
            for p in range(norb)] for s in (0, 1)]
    hop = np.array(hop)
    def hermitian():
        m = rng.normal(size=(norb, norb)) + 1j*rng.normal(size=(norb, norb))
        return (m + m.conj().T)/2
    def one_body(m):
        return np.einsum("pq,pqxy->xy", m, hop[0] + hop[1])
    h1 = hermitian()
    factors = np.array([hermitian() for _ in range(3)])
    ham = one_body(h1)
    for f in factors:
        ham = ham + 0.5*(one_body(f) @ one_body(f) - one_body(f @ f))
    eri = np.einsum("mpq,mrs->pqrs", factors, factors)
    fock = h1 + sum(2*eri[:, :, i, i] - eri[:, i, i, :] for i in (0, 1))
    ref = np.zeros(2**nmode)
    ref[0] = 1
    for mode in range(4):
        ref = ann[mode].T @ ref
    e_ref = (ref @ ham @ ref).real
    pairs = [(i, a) for i in (0, 1) for a in (2, 3)]
    worst = 0.0
    for sign, exchange_factor in ((1, 2), (-1, 0)):
        states = [(hop[0][a, i] + sign*hop[1][a, i]) @ ref/np.sqrt(2)
                  for i, a in pairs]
        for m, (i, a) in enumerate(pairs):
            for n, (j, c) in enumerate(pairs):
                exact = states[m] @ ham @ states[n] - e_ref*(m == n)
                formula = (fock[a, c]*(i == j) - fock[j, i]*(a == c)
                           + exchange_factor*eri[a, i, j, c]
                           - eri[a, c, j, i])
                worst = max(worst, abs(exact - formula))
    return worst

fock_error = check_pair_hamiltonian()
assert fock_error < 1e-10

# ---------- model crystal ---------------------------------------------------
a = 10.0                       # cubic lattice constant, bohr
b = 2*np.pi/a
N = 3                          # k points per axis
V = (N*a)**3
depth = (0.18, 0.20, 0.22)     # V(r) = -2 sum_i depth_i cos(b x_i) + ...
skew = 0.01                    # ... + 2 skew sin(b(x+y+z)), breaks inversion
eps = 1.5                      # long-range screening constant
g_amp, mu = 0.3, 0.5           # local-field part g(r) Yukawa(r-r') g(r')
NC = 3                         # conduction bands kept (one valence band)
L = 10                         # grid points per axis in one cell
pw = np.array(list(product((-1, 0, 1), repeat=3)))
kmesh = pw/N
nk = len(kmesh)
npair = nk*NC

fourier = {(1, 1, 1): -1j*skew, (-1, -1, -1): 1j*skew}
for axis in range(3):
    for s in (1, -1):
        fourier[tuple(s*np.eye(3, dtype=int)[axis])] = -depth[axis]
potential = np.array([[fourier.get(tuple(g - h), 0) for h in pw] for g in pw],
                     dtype=complex)

@lru_cache(maxsize=None)
def bands(key):
    kinetic = 0.5*b**2*np.sum((np.array(key) + pw)**2, axis=1)
    return np.linalg.eigh(potential + np.diag(kinetic))

def fold(p):
    shift = np.round(p).astype(int)
    return tuple(float(x) for x in np.round(p - shift, 12)), shift

fine = [bands(fold(np.array(n)/6)[0])[0] for n in product(range(6), repeat=3)]
gap_vc = min(e[1] - e[0] for e in fine)
gap_above = min(e[NC+1] - e[NC] for e in fine)
assert gap_vc > 0.03 and gap_above > 0.03

def integer_waves(n):
    f = np.fft.fftfreq(n, 1/n)
    return np.stack(np.meshgrid(f, f, f, indexing="ij"), axis=-1)

def cosine_sum(n_points, per_cell):
    c = np.cos(2*np.pi*np.arange(n_points)/per_cell)
    return g_amp*(c[:, None, None] + c[None, :, None] + c[None, None, :])

def coulomb(q2, at_zero):
    return np.where(q2 < 1e-20, at_zero, 4*np.pi/np.maximum(q2, 1e-20))

def convolve(kernel, f):
    ax = (-3, -2, -1)
    return np.fft.ifftn(kernel*np.fft.fftn(f, axes=ax), axes=ax)

# integral of 1/q^2 over a unit cube centred on the singularity
cube = 3*dblquad(lambda y, x: 1/(x*x + y*y + 0.25), -0.5, 0.5, -0.5, 0.5)[0]
n_big = 81
axis_n = np.arange(n_big) - n_big//2
r2 = (axis_n[:, None, None]**2 + axis_n[None, :, None]**2
      + axis_n[None, None, :]**2).astype(float)
r2[r2 == 0] = np.inf
mesh_cube = (np.sum(1/r2) + cube)/n_big
assert abs(mesh_cube/cube - 1) < 0.01   # mesh error falls like 1/n_big
w_zero = 4*np.pi*cube/(b/N)**2          # cell average of v at k = k'

def screened(q2, g, f):
    """Action of the model W on a density f with squared wavevectors q2."""
    return (convolve(coulomb(q2, w_zero)/eps, f)
            + g*convolve(4*np.pi/(q2 + mu**2), g*f))

# ---------- Hamiltonian from the derived formulas ---------------------------
waves = integer_waves(L)
g_cell = cosine_sum(L, L)

def on_cell(coef, shift):
    box = np.zeros((L, L, L, coef.shape[1]), complex)
    idx = (pw - shift) % L
    box[idx[:, 0], idx[:, 1], idx[:, 2]] = coef
    return (np.fft.ifftn(box, axes=(0, 1, 2))*L**3).reshape(L**3, -1)

keys = [fold(k)[0] for k in kmesh]
e_val = np.array([bands(key)[0][0] for key in keys])
u_val = np.array([on_cell(bands(key)[1][:, :1], 0)[:, 0] for key in keys])
u_ref = np.array([on_cell(bands(key)[1][:, 1:NC+1], 0) for key in keys])

phi = np.empty((nk, nk, L**3), complex)
for i in range(nk):
    density = (u_val[i]*u_val.conj()).reshape(nk, L, L, L)
    q = (kmesh[i] - kmesh)[:, None, None, None, :] + waves
    phi[i] = screened(b**2*np.sum(q**2, axis=-1), g_cell,
                      density).reshape(nk, -1)

def blocks(Q, align=True, umklapp=True):
    """Parts of H(Q); align=True uses a frame that is smooth near Q=0."""
    Q = np.asarray(Q, float)
    u = np.empty((nk, L**3, NC), complex)
    single = np.zeros((nk, NC, nk, NC), complex)
    for i in range(nk):
        key, shift = fold(kmesh[i] + Q)
        e, c = bands(key)
        u[i] = on_cell(c[:, 1:NC+1], shift if umklapp else 0)
        rot = np.eye(NC)
        if align:
            left, _, right = np.linalg.svd(u[i].conj().T @ u_ref[i]/L**3)
            rot = left @ right
            u[i] = u[i] @ rot
        single[i, :, i, :] = (rot.conj().T @ np.diag(e[1:NC+1]) @ rot
                              - e_val[i]*np.eye(NC))
    direct = np.empty((nk, NC, nk, NC), complex)
    for i in range(nk):
        bra = u[i].conj().T[None]*phi[i][:, None, :]
        direct[i] = (bra @ u).transpose(1, 0, 2)/(L**3*V)
    pair = (u_val.conj()[:, :, None]*u).transpose(0, 2, 1)
    rho = np.fft.fftn(pair.reshape(npair, L, L, L), axes=(1, 2, 3))/L**3
    rho = rho.reshape(npair, -1)
    v = coulomb(b**2*np.sum((Q + waves)**2, axis=-1), 0.0).ravel()
    head = v[0]*np.outer(rho[:, 0].conj(), rho[:, 0])/V
    body = (rho[:, 1:].conj()*v[1:]) @ rho[:, 1:].T/V
    shape = (npair, npair)
    return {"single": single.reshape(shape), "direct": direct.reshape(shape),
            "body": body, "head": head, "rho0": rho[:, 0]}

def total(p, with_head=True):
    return (p["single"] - p["direct"] + 2*p["body"]
            + (2*p["head"] if with_head else 0))

# ---------- same elements from real-space integrals in the supercell --------
PER = 8
S = N*PER
super_q2 = b**2*np.sum((integer_waves(S)/N)**2, axis=-1)
g_super = cosine_sum(S, PER)

def bloch(p, band):
    """Bloch function at the zone representative of p, times sqrt(V)."""
    key, _ = fold(p)
    m = np.rint(N*(np.array(key) + pw)).astype(int) % S
    box = np.zeros((S, S, S), complex)
    box[m[:, 0], m[:, 1], m[:, 2]] = bands(key)[1][:, band]
    return np.fft.ifftn(box)*S**3

def elements_by_integration(i, c, Qi, j, d, Qj):
    vi, vj = bloch(kmesh[i], 0), bloch(kmesh[j], 0)
    ci, cj = bloch(kmesh[i] + Qi, c+1), bloch(kmesh[j] + Qj, d+1)
    v_pot = convolve(coulomb(super_q2, 0.0), vj.conj()*cj)
    w_pot = screened(super_q2, g_super, vi*vj.conj())
    return (np.mean(ci.conj()*vi*v_pot)/V, np.mean(ci.conj()*cj*w_pot)/V)

Q_test = np.array([1, 1, -1])/N
Q_other = np.array([1, 0, 0])/N
right = blocks(Q_test, align=False)
wrong = blocks(Q_test, align=False, umklapp=False)
n_sample = 60
err_x = err_d = bad_x = bad_d = mixing = size_x = size_d = 0.0
for _ in range(n_sample):
    i, j = rng.integers(nk, size=2)
    c, d = rng.integers(NC, size=2)
    x, w = elements_by_integration(i, c, Q_test, j, d, Q_test)
    row, col = i*NC + c, j*NC + d
    size_x, size_d = max(size_x, abs(x)), max(size_d, abs(w))
    err_x = max(err_x, abs(x - right["body"][row, col]
                           - right["head"][row, col]))
    err_d = max(err_d, abs(w - right["direct"][row, col]))
    bad_x = max(bad_x, abs(x - wrong["body"][row, col]
                           - wrong["head"][row, col]))
    bad_d = max(bad_d, abs(w - wrong["direct"][row, col]))
    mixing = max(mixing, *np.abs(
        elements_by_integration(i, c, Q_test, j, d, Q_other)))
assert err_x < 1e-12 and err_d < 1e-12 and mixing < 1e-12
assert bad_x > 1e-6 and bad_d > 1e-6    # dropping the phases is an error
H_test = total(right)
assert np.abs(H_test - H_test.conj().T).max() < 1e-12
H_shifted = total(blocks(Q_test + np.array([1, 0, 0]), align=False))
period_error = np.abs(H_shifted - H_test).max()
assert period_error < 1e-11
low_right = np.linalg.eigvalsh(H_test)[0]
low_wrong = np.linalg.eigvalsh(total(wrong))[0]

# ---------- analyticity: angular harmonics on small circles -----------------
origin = blocks(np.zeros(3))
angles = 2*np.pi*np.arange(8)/8
e1, e2 = np.array([1., 0, 0]), np.array([0, 0.6, 0.8])
radii = (0.005, 0.01)
parts = ("single", "direct", "body", "head")
norms = {name: [] for name in parts}
for t in radii:
    ring = [blocks(t*(np.cos(f)*e1 + np.sin(f)*e2)) for f in angles]
    for name in parts:
        dev = np.array([p[name] - origin[name] for p in ring])
        norms[name].append([np.linalg.norm(np.tensordot(
            np.exp(-1j*m*angles), dev, axes=1))/8 for m in range(4)])
exponents = {}
for name in parts:
    small, large = np.array(norms[name])
    exponents[name] = np.log(large/small)/np.log(radii[1]/radii[0])
    expected = [0, 1, 0, 1] if name == "head" else [2, 1, 2, 3]
    assert np.abs(exponents[name] - expected).max() < 0.1, (
        name, exponents[name])

# ---------- limit of the head and the exciton levels ------------------------
dip = np.empty((nk, NC, 3), complex)     # rho(G=0) = b Q.dip + O(Q^2)
for i, key in enumerate(keys):
    e, c = bands(key)
    for n in range(NC):
        p_vc = (c[:, 0].conj()*c[:, n+1]) @ (b*(kmesh[i] + pw))
        dip[i, n] = p_vc/(e[n+1] - e[0])
dip = dip.reshape(npair, 3)

def brightest(H, amplitude):
    e, vec = np.linalg.eigh(H)
    weight = np.abs(amplitude @ vec)**2
    n = np.argmax(weight)
    return e[n], weight[n]/weight.sum()

tiny = 1e-5
unit = np.eye(3)
near = [blocks(tiny*n) for n in unit]
H_origin = total(origin, with_head=False)
E_origin = np.linalg.eigvalsh(H_origin)
shift_sum, head_error, lowest = [], 0.0, []
for n, p in zip(unit, near):
    nd = dip @ n
    limit = 4*np.pi/V*np.outer(nd.conj(), nd)
    head_error = max(head_error, np.abs(p["head"] - limit).max()
                     / np.abs(limit).max())
    E_rest = np.linalg.eigvalsh(total(p, with_head=False))
    E_full = np.linalg.eigvalsh(total(p))
    assert np.abs(E_rest - E_origin).max() < 2e-5   # O(Q) at Q = 1e-5 b
    assert np.all(E_full > E_origin - 2e-5)
    assert np.all(E_full[:-1] < E_origin[1:] + 2e-5)
    shift_sum.append(8*np.pi/V*np.sum(np.abs(nd)**2))
    assert abs(E_full.sum() - E_origin.sum() - shift_sum[-1]) < 2e-5
    lowest.append(E_full[0])
assert head_error < 1e-3

levels = []
for axis in range(3):
    amp = dip[:, axis]
    bare_level, share = brightest(H_origin, amp)
    longitudinal = brightest(total(near[axis]), amp)[0]
    transverse = brightest(total(near[(axis+1) % 3]), amp)[0]
    assert longitudinal > transverse + 1e-3
    levels.append((bare_level, share, transverse, longitudinal))

dispersion = []
for t in (0.05, 0.10, 0.15):
    along, across = blocks(t*unit[0]), blocks(t*unit[1])
    dispersion.append((t, brightest(total(along), along["rho0"])[0],
                       brightest(total(across), dip[:, 0])[0]))

# ---------- output ----------------------------------------------------------
print(f"lattice constant {a:.1f} bohr; b = 2pi/a = {b:.5f} 1/bohr")
print(f"potential depths x,y,z {depth} Ha; skew {skew} Ha")
print(f"screening constant {eps}; g amplitude {g_amp}; mu {mu} 1/bohr")
print(f"plane waves {len(pw)}; k points {nk}; pairs {npair}")
print(f"smallest direct valence-conduction gap, 6x6x6 grid: {gap_vc:.4f} Ha")
print(f"smallest direct gap above conduction group: {gap_above:.4f} Ha")
print(f"fermion-operator check, largest error: {fock_error:.1e} Ha")
print(f"integral of 1/q^2 over unit cube: {cube:.5f}")
print(f"same from {n_big}^3 mesh: {mesh_cube:.5f}")
print("Umklapp test at Q/b =", np.round(Q_test, 4), f"; {n_sample} elements")
print(f"largest sampled |Kx|, |Kd|: {size_x:.3e}, {size_d:.3e} Ha")
print(f"errors with phases, Kx, Kd: {err_x:.1e}, {err_d:.1e} Ha")
print(f"errors without phases, Kx, Kd: {bad_x:.2e}, {bad_d:.2e} Ha")
print(f"largest element between different Q: {mixing:.1e} Ha")
print(f"change of H under Q -> Q+b_x: {period_error:.1e} Ha")
print(f"lowest exciton with phases: {low_right:.5f} Ha")
print(f"lowest exciton without phases: {low_wrong:.5f} Ha")
print(f"Scaling exponents, harmonics m=0,1,2,3; radii {radii} b")
for name in parts:
    print(f"  {name:7s}", " ".join(f"{x:7.3f}" for x in exponents[name]))
print(f"head limit, largest relative error: {head_error:.1e}")
print(f"Levels for Q -> 0 (|Q| = {tiny:.0e} b), energies in Ha")
print("pol  no head  share  transverse  longitudinal  sum of shifts")
for axis in range(3):
    e0, share, et, el = levels[axis]
    print(f" {'xyz'[axis]}  {e0:.5f}  {share:.3f}  {et:.5f}  {el:.5f}"
          f"  {shift_sum[axis]:.5f}")
for axis in range(3):
    split = levels[axis][3] - levels[axis][2]
    print(f"L-T splitting {'xyz'[axis]}: {split:.5f} Ha = {split*EV:.3f} eV")
print(f"lowest level without head: {E_origin[0]:.5f} Ha")
print("lowest level, Q along x,y,z:",
      " ".join(f"{x:.5f}" for x in lowest), "Ha")
print("x exciton: |Q|/b, Q along x (Ha), Q along y (Ha)")
for t, el, et in dispersion:
    print(f"  {t:.2f}  {el:.5f}  {et:.5f}")
print("no test failed")
```

Running it gives:

```
lattice constant 10.0 bohr; b = 2pi/a = 0.62832 1/bohr
potential depths x,y,z (0.18, 0.2, 0.22) Ha; skew 0.01 Ha
screening constant 1.5; g amplitude 0.3; mu 0.5 1/bohr
plane waves 27; k points 27; pairs 81
smallest direct valence-conduction gap, 6x6x6 grid: 0.3380 Ha
smallest direct gap above conduction group: 0.1210 Ha
fermion-operator check, largest error: 2.7e-15 Ha
integral of 1/q^2 over unit cube: 7.67412
same from 81^3 mesh: 7.65909
Umklapp test at Q/b = [ 0.3333  0.3333 -0.3333] ; 60 elements
largest sampled |Kx|, |Kd|: 1.895e-03, 5.868e-03 Ha
errors with phases, Kx, Kd: 4.0e-18, 1.7e-17 Ha
errors without phases, Kx, Kd: 9.03e-04, 3.87e-03 Ha
largest element between different Q: 7.1e-20 Ha
change of H under Q -> Q+b_x: 1.1e-16 Ha
lowest exciton with phases: 0.24472 Ha
lowest exciton without phases: 0.26082 Ha
Scaling exponents, harmonics m=0,1,2,3; radii (0.005, 0.01) b
  single    2.000   1.000   1.999   3.000
  direct    1.999   1.000   1.999   2.999
  body      2.000   1.000   2.000   2.999
  head     -0.000   1.000  -0.000   1.000
head limit, largest relative error: 1.8e-06
Levels for Q -> 0 (|Q| = 1e-05 b), energies in Ha
pol  no head  share  transverse  longitudinal  sum of shifts
 x  0.23500  0.985  0.23500  0.25929  0.02488
 y  0.26445  0.993  0.26445  0.28626  0.02210
 z  0.29336  0.992  0.29336  0.31306  0.01977
L-T splitting x: 0.02428 Ha = 0.661 eV
L-T splitting y: 0.02181 Ha = 0.593 eV
L-T splitting z: 0.01970 Ha = 0.536 eV
lowest level without head: 0.23500 Ha
lowest level, Q along x,y,z: 0.25929 0.23500 0.23500 Ha
x exciton: |Q|/b, Q along x (Ha), Q along y (Ha)
  0.05  0.25922  0.23505
  0.10  0.25924  0.23520
  0.15  0.25970  0.23547
no test failed
```
